# When High-Permittivity Oxides Stop Improving Voltage-Controlled Magnetic Anisotropy: test program

```python
"""
RESULT UNDER TEST
A magnet | oxide | gate capacitor with supply V0 reaches the displacement
    D = min( V0/(t/kappa + ell), kappa*F_b ),    D = sigma/eps0  (V/nm),
and the interfacial anisotropy changes by eta*sigma. A second oxide is better
only if BOTH of its limits exceed the D reached by the first one.
Symbols: kappa relative permittivity, t oxide thickness (nm), F_b breakdown
field (V/nm), ell sum of both metal screening lengths (nm), sigma screening
charge per area, eta anisotropy energy per charge (V).
For rigid band filling, the slope eta is the chemical-potential difference
between in-plane and perpendicular magnetization; a d-band layer with
spin-orbit coupling tests this relation. An interface field can also shift the
orbitals relative to one another at fixed electron number. That contribution
is not in the chemical-potential difference, can be comparable, and is left out.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

eps0, e, kB = sc.epsilon_0, sc.e, sc.k
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
TO_UC = eps0 * 1e11                 # D in V/nm -> charge in uC/cm2

# ---------------------------------------------------------------- parameters
oxides = {"MgO": (10.0, 1.5, 1.0), "HfO2": (20.0, 2.5, 0.4),
          "SrTiO3": (100.0, 20.0, 0.2)}     # kappa, t (nm), F_b (V/nm)
lam = 0.05                                # screening length of each metal, nm
ell = 2 * lam
supply = 1.0                              # V
beta_MgO = 100e-15                        # J/(V m), per nominal field V/t

# Free-electron Fermi energy that belongs to the screening length
k_fermi = np.pi / (4 * (lam / bohr_nm) ** 2)
E_F = 0.5 * k_fermi ** 2 * hartree_eV


def electron_density(energy):             # atomic units
    return (2 * energy) ** 1.5 / (3 * np.pi ** 2)


ef_au = E_F / hartree_eV
dos = (electron_density(ef_au + 1e-4) - electron_density(ef_au - 1e-4)) / 2e-4
assert abs(1 / np.sqrt(4 * np.pi * dos) * bohr_nm / lam - 1) < 1e-6


# ------------------------------------------- numerical metal/oxide/metal stack
def solve_stack(layers, volts, nonlinear=False):
    """Finite-volume Poisson solution; returns D and the field in each layer."""
    n_metal, n_oxide = 560, 20
    width = [np.full(n_metal, 14 * lam / n_metal)]
    perm = [np.ones(n_metal)]
    for kappa, t in layers:
        width.append(np.full(n_oxide, t / n_oxide))
        perm.append(np.full(n_oxide, kappa))
    width.append(width[0])
    perm.append(perm[0])
    width, perm = np.concatenate(width), np.concatenate(perm)
    link = perm / width
    size = len(width) + 1
    metal = np.zeros(len(width))
    metal[:n_metal] = 1
    metal[-n_metal:] = 1
    weight = np.zeros(size)
    weight[:-1] += 0.5 * width * metal
    weight[1:] += 0.5 * width * metal
    ref = np.zeros(size)
    ref[n_metal + 1:] = volts
    phi = ref.copy()

    def source(u):
        if not nonlinear:
            return u / lam ** 2, np.full(size, 1 / lam ** 2)
        x = 1 + u / E_F
        return 2 * E_F / (3 * lam ** 2) * (x ** 1.5 - 1), np.sqrt(x) / lam ** 2

    for _ in range(50):
        s, ds = source(phi - ref)
        flux = link * np.diff(phi)
        residual = np.zeros(size)
        residual[1:-1] = np.diff(flux) - weight[1:-1] * s[1:-1]
        band = np.zeros((3, size))
        band[1, 0] = band[1, -1] = 1
        band[1, 1:-1] = -(link[1:] + link[:-1]) - weight[1:-1] * ds[1:-1]
        band[0, 2:] = link[1:]
        band[2, :-2] = link[:-1]
        step = solve_banded((1, 1), band, -residual)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    s, _ = source(phi - ref)
    charge = np.sum((weight * s)[:n_metal + 1])   # charge summed in the magnet
    edges = n_metal + n_oxide * np.arange(len(layers) + 1)
    fields = np.diff(phi[edges]) / np.array([t for _, t in layers])
    return charge, fields


def reached(layers, limits, v_max):
    """Charge reached when the numerical stack is ramped until v_max or failure."""
    def excess(v):
        return np.max(solve_stack(layers, v)[1] / np.array(limits)) - 1
    v = v_max if excess(v_max) <= 0 else brentq(excess, 1e-6, v_max)
    return solve_stack(layers, v)[0]


def displacement(kappa, t, volts):
    return volts / (t / kappa + ell)


def best_displacement(kappa, t, f_b, volts):
    return min(displacement(kappa, t, volts), kappa * f_b)


for kappa, t, f_b in oxides.values():
    d_num, f_num = solve_stack([(kappa, t)], supply)
    assert abs(d_num / displacement(kappa, t, supply) - 1) < 1e-3
    assert abs(f_num[0] * kappa / d_num - 1) < 1e-3
    v_b = f_b * (t + kappa * ell)
    assert abs(solve_stack([(kappa, t)], v_b)[1][0] / f_b - 1) < 1e-3
    for stretch in (1, 2):                # maximum charge ignores thickness
        d_max = reached([(kappa, stretch * t)], [f_b], 20.0)
        assert abs(d_max / (kappa * f_b) - 1) < 1e-3

# Two-condition criterion against the ramped numerical capacitor
k1, t1, f1 = oxides["MgO"]
k2 = oxides["HfO2"][0]
for v0 in (1.0, 3.0):
    d1 = best_displacement(k1, t1, f1, v0)
    d1_num = reached([(k1, t1)], [f1], v0)
    f_star, t_star = d1 / k2, k2 * (v0 / d1 - ell)
    for a in (0.5, 0.9, 1.1, 2.0):
        for b in (0.5, 0.9, 1.1, 2.0):
            wins = reached([(k2, b * t_star)], [a * f_star], v0) > d1_num
            assert wins == (a > 1 and b < 1)

# Break-even thickness found numerically at fixed voltage
t_even = {}
for name in ("HfO2", "SrTiO3"):
    kap = oxides[name][0]
    target = solve_stack([(k1, t1)], supply)[0]
    root = brentq(lambda t: solve_stack([(kap, t)], supply)[0] - target, 0.5, 60)
    t_even[name] = t1 * kap / k1
    assert abs(root / t_even[name] - 1) < 1e-3

# Supply voltages at which the ranking changes
kh, th, fh = oxides["HfO2"]
ks, ts, fs = oxides["SrTiO3"]
v_hf = kh * fh * (t1 / k1 + ell)
v_st = k1 * f1 * (ts / ks + ell)
for factor in (0.95, 1.05):
    mg = reached([(k1, t1)], [f1], factor * v_hf)
    assert (reached([(kh, th)], [fh], factor * v_hf) > mg) == (factor < 1)
    mg = reached([(k1, t1)], [f1], factor * v_st)
    assert (reached([(ks, ts)], [fs], factor * v_st) > mg) == (factor > 1)

# SrTiO3 behind a retained MgO layer
t_keep = 0.8
pair = [(k1, t_keep), (ks, ts)]
d_pair = supply / (t_keep / k1 + ts / ks + ell)
cap_pair = min(k1 * f1, ks * fs)
assert abs(solve_stack(pair, supply)[0] / d_pair - 1) < 1e-3
assert abs(reached(pair, [f1, fs], 20.0) / cap_pair - 1) < 1e-3

# ------------------------------------- d-band layer: anisotropy from band filling
kT, exchange, soc = 0.05, 2.0, 0.06       # eV
dds, ddp, ddd = -0.6, 0.3, -0.05          # eV, two-centre hopping
onsite = np.diag([0.0, 0.1, 0.1, 0.0, -0.2])   # xy, yz, zx, x2-y2, 3z2-r2
m = np.arange(2, -3, -1)
L_plus = np.diag(np.sqrt(6 - m[1:] * (m[1:] + 1.0)), 1)
r = 1 / np.sqrt(2)
U = np.array([[-1j * r, 0, 0, r, 0], [0, 1j * r, -r, 0, 0], [0, 0, 0, 0, 1],
              [0, 1j * r, r, 0, 0], [1j * r, 0, 0, r, 0]])
L = [U.conj().T @ M @ U for M in ((L_plus + L_plus.T) / 2,
     (L_plus - L_plus.T) / 2j, np.diag(m).astype(complex))]
assert max(np.max(np.abs(M.real)) for M in L) < 1e-12
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1]).astype(complex)]


def bond(sign):
    """Hopping along x (sign=+1) or y (sign=-1)."""
    h = np.diag([ddp, ddd if sign > 0 else ddp, ddp if sign > 0 else ddd,
                 0.75 * dds + 0.25 * ddd, 0.25 * dds + 0.75 * ddd])
    h[3, 4] = h[4, 3] = sign * np.sqrt(3) / 4 * (ddd - dds)
    return h


n_k = 60
k_line = 2 * np.pi * (np.arange(n_k) + 0.5) / n_k
kx, ky = [g.ravel()[:, None, None] for g in np.meshgrid(k_line, k_line)]
H_orb = onsite + 2 * np.cos(kx) * bond(1) + 2 * np.cos(ky) * bond(-1)


def band_levels(axis):
    H = np.zeros((n_k ** 2, 10, 10), complex)
    H[:, :5, :5] = H_orb
    H[:, 5:, 5:] = H_orb
    H += np.kron(-0.5 * exchange * pauli[axis], np.eye(5))
    H += 0.5 * soc * sum(np.kron(p, l) for p, l in zip(pauli, L))
    return np.linalg.eigvalsh(H).ravel()


levels = [band_levels(axis) for axis in range(3)]


def free_energy(axis, number):
    """Free energy and chemical potential per atom at fixed electron number."""
    eps = levels[axis]
    mu = brentq(lambda x: np.sum(expit((x - eps) / kT)) / n_k ** 2 - number,
                -12, 12, xtol=1e-13)
    grand = -kT * np.sum(np.logaddexp(0, (mu - eps) / kT)) / n_k ** 2
    return grand + mu * number, mu


def anisotropy(number):
    return free_energy(0, number)[0] - free_energy(2, number)[0]


lattice = 0.287                           # nm, rough
dn = k1 * f1 * 1e9 * eps0 * (lattice * 1e-9) ** 2 / e
band_rows = []
for filling in (6.0, 7.0, 8.0):
    assert abs(free_energy(0, filling)[0] - free_energy(1, filling)[0]) < 1e-9
    slope = free_energy(0, filling)[1] - free_energy(2, filling)[1]
    h = 1e-3
    direct = (anisotropy(filling + h) - anisotropy(filling - h)) / (2 * h)
    assert abs(direct - slope) < 1e-6
    change = anisotropy(filling + dn) - anisotropy(filling)
    band_rows.append((filling, slope, change, slope * dn))
best = max(band_rows, key=lambda row: abs(row[1]))
assert abs(best[1]) > 1e-4

# Fixed voltage and fixed charge give the same anisotropy to first order
N0 = best[0]
elastance = e * (t1 / k1 + lam) * 1e-9 / (eps0 * (lattice * 1e-9) ** 2)
mu_ref = free_energy(2, N0)[1]


def fixed_voltage(axis):
    q = brentq(lambda x: free_energy(axis, N0 + x)[1] + elastance * x
               - mu_ref - supply, -0.2, 0.3, xtol=1e-12)
    G = free_energy(axis, N0 + q)[0] + elastance * q * q / 2 - (mu_ref + supply) * q
    return G, q


(G_x, q_x), (G_z, q_z) = fixed_voltage(0), fixed_voltage(2)
K_qx, K_qz = anisotropy(N0 + q_x), anisotropy(N0 + q_z)
assert K_qx - 1e-10 <= G_x - G_z <= K_qz + 1e-10
assert abs(K_qx - K_qz) < 0.05 * abs(K_qz - anisotropy(N0))

# ----------------------------------------------------------- neglected effects
root_mass = np.sqrt(2 * sc.m_e * e) / sc.hbar * 1e-9   # 1/(nm sqrt(eV))


def tunnel_action(depth, barrier, mass, field, t):
    top = barrier + depth
    end = np.maximum(top - field * t, 0)
    return 2 * root_mass * np.sqrt(mass) * (top ** 1.5 - end ** 1.5) / (3 * field)


def supply_integral(barrier, mass, field, t, volts):
    depth = np.linspace(0, E_F, 8001)
    T = np.exp(-2 * tunnel_action(depth, barrier, mass, field, t))
    return trapezoid(T * np.minimum(depth, volts), depth)


barriers = {"MgO": (1.5, 0.4), "HfO2": (1.5, 0.2), "SrTiO3": (0.8, 1.0)}
F_test = displacement(k1, t1, supply) / k1
S_quad = quad(lambda z: root_mass * np.sqrt(0.4 * (1.5 - F_test * z)), 0, t1)[0]
assert abs(S_quad / tunnel_action(0.0, 1.5, 0.4, F_test, t1) - 1) < 1e-8
# Current from a direct sum over electron wave vectors (hbar = m = 1, eV)
n_grid = 2000
dk = np.sqrt(2 * E_F) / n_grid
k_grid = (np.arange(n_grid) + 0.5) * dk
total = 0.5 * (k_grid[:, None] ** 2 + k_grid[None, :] ** 2)
open_states = (total < E_F) & (total > E_F - supply)
T_grid = np.exp(-2 * tunnel_action(E_F - k_grid ** 2 / 2, 1.5, 0.4, F_test, t1))
J_sum = 2 / (2 * np.pi) ** 3 * 2 * np.pi * dk ** 2 * np.sum(
    open_states * (k_grid * T_grid)[:, None] * k_grid[None, :])
J_int = supply_integral(1.5, 0.4, F_test, t1, supply) / (2 * np.pi ** 2)
assert abs(J_sum / J_int - 1) < 0.01
J_unit = e * sc.m_e * e ** 2 / (2 * np.pi ** 2 * sc.hbar ** 3)   # A/m2 per eV2
pulse = 1e-9                              # s

v_break_MgO = f1 * (t1 + k1 * ell)
screen_ratio = (solve_stack([(k1, t1)], v_break_MgO, True)[0]
                / solve_stack([(k1, t1)], v_break_MgO)[0])

cubic = 8e9                               # V m5/C3, rough SrTiO3 stiffening
P_sat = brentq(lambda P: P / (eps0 * (ks - 1)) + cubic * P ** 3 - fs * 1e9, 0, 1)
D_sat = fs + P_sat / eps0 * 1e-9          # V/nm
V_sat = fs * ts + D_sat * ell
T_hot, T_room, T_curie = 358.0, 300.0, 35.0
kappa_hot = ks * (T_room - T_curie) / (T_hot - T_curie)
J_therm = J_unit * (kB * T_hot / e) ** 2 * np.exp(-0.8 * e / (kB * T_hot))
offset = 0.5                              # V, rough work-function difference
strain = 0.05 * P_sat ** 2                # rough electrostriction 0.05 m4/C2
K_strain = 1e7 * strain * 1e-9 * 1e3      # 1e7 J/m3 coupling, 1 nm magnet

# --------------------------------------------------------------------- output
eta = beta_MgO * (t1 / k1 + ell) / (eps0 * t1)
print(f"supply {supply:.1f} V; total screening length {ell:.2f} nm; "
      f"metal Fermi energy {E_F:.1f} eV")
print(f"input MgO coefficient {beta_MgO*1e15:.0f} fJ/(V m); "
      f"slope eta {eta*1e3:.2f} meV per electron")
for name, (kappa, t, f_b) in oxides.items():
    D = displacement(kappa, t, supply)
    beta = eta * eps0 * D * t / supply
    assert abs(eta * eps0 * solve_stack([(kappa, t)], supply)[0] * t / supply
               / beta - 1) < 1e-3
    print(f"{name}: kappa {kappa:.0f}, t {t:.1f} nm, breakdown {10*f_b:.0f} MV/cm, "
          f"t/kappa {t/kappa:.3f} nm")
    print(f"  at supply: field {10*D/kappa:.2f} MV/cm, charge {D*TO_UC:.2f} uC/cm2, "
          f"dK {eta*D*TO_UC*10:.4f} mJ/m2")
    print(f"  coefficient per V/t {beta*1e15:.0f} fJ/(V m); charge relative to MgO "
          f"{D/displacement(k1, t1, supply):.3f}")
    print(f"  at breakdown: {f_b*(t+kappa*ell):.2f} V, charge "
          f"{kappa*f_b*TO_UC:.2f} uC/cm2, dK {eta*kappa*f_b*TO_UC*10:.4f} mJ/m2")
for name in ("HfO2", "SrTiO3"):
    kappa, t, f_b = oxides[name]
    power = np.log(f1 / f_b) / np.log(kappa / k1)
    print(f"{name} break-even with MgO: thickness at 1 V {t_even[name]:.1f} nm; "
          f"breakdown field {10*k1*f1/kappa:.2f} MV/cm")
    print(f"  field needed to match MgO at 1 V "
          f"{10*displacement(k1, t1, supply)/kappa:.2f} MV/cm; exponent p {power:.2f}")
    print(f"  charge ratio to MgO at 1 V with zero screening length "
          f"{(t1/k1)/(t/kappa):.3f}")
print(f"MgO overtakes HfO2 above {v_hf:.2f} V; SrTiO3 overtakes MgO above {v_st:.2f} V")
print(f"{t_keep:.1f} nm MgO + {ts:.0f} nm SrTiO3: charge at 1 V {d_pair*TO_UC:.2f} "
      f"uC/cm2, maximum {cap_pair*TO_UC:.2f} uC/cm2")
print(f"d-band model: hopping {dds}, {ddp}, {ddd} eV; exchange {exchange} eV; "
      f"spin-orbit {soc} eV; kT {kT} eV")
print(f"added electrons per atom at MgO breakdown {dn:.4f}")
for filling, slope, change, linear in band_rows:
    print(f"  filling {filling:.0f}: mu_x-mu_z {slope*1e3:.3f} meV; K change "
          f"{change*1e3:.4f} meV/atom, linear {linear*1e3:.4f} meV/atom")
print(f"fixed-voltage test, filling {N0:.0f}: K at fixed V {(G_x-G_z)*1e3:.5f} meV, "
      f"at fixed charge {K_qz*1e3:.5f} meV")
print(f"nonlinear/linear screening charge at MgO breakdown voltage {screen_ratio:.4f}")
print(f"SrTiO3 saturation at breakdown: charge {D_sat*TO_UC:.2f} uC/cm2 at "
      f"{V_sat:.2f} V, ratio to MgO maximum {D_sat/(k1*f1):.3f}")
print(f"SrTiO3 at {T_hot:.0f} K: kappa {kappa_hot:.1f}, charge at 1 V "
      f"{displacement(kappa_hot, ts, supply)*TO_UC:.2f} uC/cm2")
for name, (barrier, mass) in barriers.items():
    kappa, t, _ = oxides[name]
    field = displacement(kappa, t, supply) / kappa
    J = J_unit * supply_integral(barrier, mass, field, t, supply)
    print(f"{name} tunnelling at 1 V: barrier {barrier} eV, mass {mass} m_e, "
          f"J {J*1e-4:.2e} A/cm2, 1 ns charge {J*pulse*100:.2e} uC/cm2")
print(f"SrTiO3 thermionic current at {T_hot:.0f} K {J_therm*1e-4:.2e} A/cm2")
print(f"work-function offset {offset:.1f} V adds field in MgO "
      f"{10*offset/(t1+k1*ell):.2f} MV/cm")
print(f"SrTiO3 electrostrictive strain at breakdown {strain:.2e}; "
      f"anisotropy bound {K_strain:.4f} mJ/m2")
print("all assertions hold")
```

It prints:

```
supply 1.0 V; total screening length 0.10 nm; metal Fermi energy 10.5 eV
input MgO coefficient 100 fJ/(V m); slope eta 1.88 meV per electron
MgO: kappa 10, t 1.5 nm, breakdown 10 MV/cm, t/kappa 0.150 nm
  at supply: field 4.00 MV/cm, charge 3.54 uC/cm2, dK 0.0667 mJ/m2
  coefficient per V/t 100 fJ/(V m); charge relative to MgO 1.000
  at breakdown: 2.50 V, charge 8.85 uC/cm2, dK 0.1667 mJ/m2
HfO2: kappa 20, t 2.5 nm, breakdown 4 MV/cm, t/kappa 0.125 nm
  at supply: field 2.22 MV/cm, charge 3.94 uC/cm2, dK 0.0741 mJ/m2
  coefficient per V/t 185 fJ/(V m); charge relative to MgO 1.111
  at breakdown: 1.80 V, charge 7.08 uC/cm2, dK 0.1333 mJ/m2
SrTiO3: kappa 100, t 20.0 nm, breakdown 2 MV/cm, t/kappa 0.200 nm
  at supply: field 0.33 MV/cm, charge 2.95 uC/cm2, dK 0.0556 mJ/m2
  coefficient per V/t 1111 fJ/(V m); charge relative to MgO 0.833
  at breakdown: 6.00 V, charge 17.71 uC/cm2, dK 0.3333 mJ/m2
HfO2 break-even with MgO: thickness at 1 V 3.0 nm; breakdown field 5.00 MV/cm
  field needed to match MgO at 1 V 2.00 MV/cm; exponent p 1.32
  charge ratio to MgO at 1 V with zero screening length 1.200
SrTiO3 break-even with MgO: thickness at 1 V 15.0 nm; breakdown field 1.00 MV/cm
  field needed to match MgO at 1 V 0.40 MV/cm; exponent p 0.70
  charge ratio to MgO at 1 V with zero screening length 0.750
MgO overtakes HfO2 above 2.00 V; SrTiO3 overtakes MgO above 3.00 V
0.8 nm MgO + 20 nm SrTiO3: charge at 1 V 2.33 uC/cm2, maximum 8.85 uC/cm2
d-band model: hopping -0.6, 0.3, -0.05 eV; exchange 2.0 eV; spin-orbit 0.06 eV; kT 0.05 eV
added electrons per atom at MgO breakdown 0.0455
  filling 6: mu_x-mu_z 0.937 meV; K change 0.0401 meV/atom, linear 0.0427 meV/atom
  filling 7: mu_x-mu_z -3.603 meV; K change -0.1649 meV/atom, linear -0.1640 meV/atom
  filling 8: mu_x-mu_z 3.233 meV; K change 0.1346 meV/atom, linear 0.1472 meV/atom
fixed-voltage test, filling 7: K at fixed V -0.79916 meV, at fixed charge -0.79902 meV
nonlinear/linear screening charge at MgO breakdown voltage 1.0000
SrTiO3 saturation at breakdown: charge 15.29 uC/cm2 at 5.73 V, ratio to MgO maximum 1.727
SrTiO3 at 358 K: kappa 82.0, charge at 1 V 2.58 uC/cm2
MgO tunnelling at 1 V: barrier 1.5 eV, mass 0.4 m_e, J 2.50e+04 A/cm2, 1 ns charge 2.50e+01 uC/cm2
HfO2 tunnelling at 1 V: barrier 1.5 eV, mass 0.2 m_e, J 2.39e+03 A/cm2, 1 ns charge 2.39e+00 uC/cm2
SrTiO3 tunnelling at 1 V: barrier 0.8 eV, mass 1.0 m_e, J 2.80e-54 A/cm2, 1 ns charge 2.80e-57 uC/cm2
SrTiO3 thermionic current at 358 K 8.42e-05 A/cm2
work-function offset 0.5 V adds field in MgO 2.00 MV/cm
SrTiO3 electrostrictive strain at breakdown 1.14e-03; anisotropy bound 0.0114 mJ/m2
all assertions hold
```
